# Why room-temperature tension in GaN on silicon does not measure lattice mismatch

Symmetry fixes the form of the stress in a GaN film grown with its c axis normal to a Si(111) wafer. Both crystals look the same after a turn of 120° about the growth axis. A symmetric in-plane strain tensor with two different principal values has one axis of greatest extension, and the turn would move that axis to a new direction. The principal values must therefore be equal, and far from edges the in-plane strain is a single number $\varepsilon$. Linear elasticity then gives

$$\sigma = M\varepsilon ,$$

with $M$ a modulus of the film. Tension is positive. Since $\varepsilon$ is dimensionless, it can depend on dimensionless quantities alone. Two causes of strain are compared here: the lattice mismatch $f=a_s/a_f-1$, where $a_s$ and $a_f$ are the stress-free in-plane spacings of substrate and film, and the difference in thermal expansion accumulated between growth and room temperature. Other causes exist, such as the strain left when growing islands join. Symmetry does not say which cause sets the stress. The history of the film does.

## The belief and its appeal

The belief runs as follows. The surface spacing of Si(111), 0.384 nm, is larger than that of GaN, 0.319 nm. A film that tries to match the wafer is stretched. GaN on silicon is often found in tension at room temperature, so the tension shows the mismatch, and a larger tension means a larger mismatch.

The sign agrees, and for a fully coherent film the reasoning is sound, as shown below. The size gives the first warning. The room-temperature mismatch is 20.4%, and with the modulus found below, linear elasticity would turn it into 97.8 GPa. No linear law can be trusted at such a strain, but the number shows that a film with a stress near 1 GPa is not holding its full mismatch.

## What cooling does to the strain

Take a fixed length along the interface that holds $N_s$ substrate cells and $N_f$ film cells. The wafer is thick, so its cells have their stress-free spacing $a_s(T)$. The film cells share the same length, and their actual spacing is $N_s a_s/N_f$. Strain is measured from the film's own stress-free spacing, hence

$$1+\varepsilon(T)=\frac{N_s}{N_f}\,\frac{a_s(T)}{a_f(T)} .$$

Growth and relaxation set the ratio $N_s/N_f$, because each misfit dislocation changes the number of film cells relative to substrate cells. Assume that the film does not slip, creep or crack while it cools. The ratio is then frozen. Write $\varepsilon_g$ for the strain at the growth temperature $T_g$ and $\varepsilon_r$ for the strain at room temperature $T_r$. Dividing the two expressions removes the cell numbers:

$$\frac{1+\varepsilon_r}{1+\varepsilon_g}=\frac{a_s(T_r)}{a_s(T_g)}\,\frac{a_f(T_g)}{a_f(T_r)} .$$

The expansion coefficient is $\alpha=d\ln a/dT$, so $a(T_g)/a(T_r)=\exp\int_{T_r}^{T_g}\alpha\,dT$ for each crystal. The film ratio appears upright and the substrate ratio inverted, which gives

$$1+\varepsilon_r=(1+\varepsilon_g)\,e^{\delta},\qquad \delta=\int_{T_r}^{T_g}(\alpha_f-\alpha_s)\,dT .$$

For small strains this is $\varepsilon_r\approx\varepsilon_g+\delta$. A film that would shrink more than its wafer has $\delta>0$, and cooling shifts its strain toward tension.

Two limits show where the belief holds and where it fails.

- In a coherent film $N_s=N_f$, and the first formula gives $\varepsilon_r=a_s(T_r)/a_f(T_r)-1$. The final strain is the room-temperature mismatch, whatever the thermal path.
- In a film fully relaxed at growth $\varepsilon_g=0$, and $\varepsilon_r=e^{\delta}-1$. The mismatch has dropped out.

The second limit was tested by counting cells with numerically integrated spacings. With the expansions of GaN and Si held fixed, substrate spacings of 0.25, 0.311 and 0.384 nm all gave the same final strain to within $10^{-7}$. When the substrate was given the expansion of GaN, the strain vanished to the same accuracy. When the two expansions were exchanged, the film ended in compression.

## The modulus

The top surface is free, so $\sigma_{zz}=0$. With equal in-plane strains $\varepsilon$,

$$\sigma_{zz}=2C_{13}\varepsilon+C_{33}\varepsilon_{zz}=0
\quad\Rightarrow\quad \varepsilon_{zz}=-\frac{2C_{13}}{C_{33}}\varepsilon .$$

Inserting this in the in-plane stress gives

$$\sigma=(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_{zz}
=\left(C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}\right)\varepsilon .$$

The bracket is $M$. For the rough constants $C_{11}=390$, $C_{12}=145$, $C_{13}=105$ and $C_{33}=400$ GPa,

$$M=390+145-\frac{2\times105^2}{400}\approx 480\ \text{GPa}.$$

Elastic stress depends on the present strain, so room-temperature moduli belong here even though the strain built up while the film was hot. The stored energy per volume is $\tfrac12(\sigma\varepsilon+\sigma\varepsilon)=M\varepsilon^2$, and per area it is $M\varepsilon^2h$ for thickness $h$.

## The number for a relaxed film

Between room and growth temperature, the expansion coefficients of both crystals rise. A convenient model for this range is

$$\alpha(T)=A\,\frac{x^2e^x}{(e^x-1)^2},\qquad x=\frac{\theta}{T}.$$

Since

$$\frac{d}{dT}\frac{1}{e^{\theta/T}-1}=\frac{\theta}{T^2}\,\frac{e^{\theta/T}}{(e^{\theta/T}-1)^2},$$

multiplication by $A\theta$ reproduces $\alpha$, and the integral is

$$\int_{T_r}^{T_g}\alpha\,dT=A\theta\left[\frac{1}{e^{\theta/T_g}-1}-\frac{1}{e^{\theta/T_r}-1}\right].$$

Rough values are $A=6.2\times10^{-6}$ K$^{-1}$, $\theta=700$ K for GaN and $A=4.5\times10^{-6}$ K$^{-1}$, $\theta=800$ K for Si. Between 300 K and 1300 K they give integrated expansions of 0.562% and 0.397%. Thus

$$\delta=0.5618\%-0.3965\%=0.165\%,$$

$$\sigma=480\ \text{GPa}\times0.00165\approx0.79\ \text{GPa}.$$

This tension arises in a film that held no mismatch strain at all when growth ended. It is less than a hundredth of the fictitious coherent stress.

## Why the mismatch is not stored

An energy estimate shows why full coherence is out of reach for GaN laid directly on silicon. A coherent film stores $Mf^2h$ per area. A relaxed film stores no such energy but has a poorer interface. That interface need cost no more than two free surfaces, as if the film merely lay on the wafer without bonding. With a rough 2 J/m² for each surface the cost is at most $\Gamma=4$ J/m², provided the coherent interface, taken as the reference, does not itself have negative energy. Coherence cannot be the state of lowest energy once

$$h>\frac{\Gamma}{Mf^2}.$$

At growth $f=20.2\%$. Because 1 J/m² divided by 1 GPa is 1 nm,

$$\frac{4}{480\times0.202^2}\ \text{nm}\approx0.2\ \text{nm}.$$

One GaN bilayer is half the $c$ spacing, about $1.63\times0.319/2\approx0.26$ nm thick. The linear law is stretched here, so this is an order of magnitude. Softening of the bonds at 20% tension would lower the stored energy and could lift the bound above one bilayer. The argument excludes full coherence as the lowest state for a film more than a few bilayers thick; it does not prove that $\varepsilon_g$ is zero. That strain depends on growth and has to be measured. Thermal strain dominates when $|\varepsilon_g|<|\delta|$, which for this mismatch means that less than about 0.8% of it survives.

## Why the thermal strain can remain

If the film could shed its mismatch, one may ask why it does not shed the cooling strain too. Part of the answer is geometric. The stress tensor is $\sigma(\mathbf 1-\hat z\hat z)$. A dislocation with unit Burgers direction $\hat b$ on a plane with unit normal $\hat n$ feels the resolved shear

$$\tau=\hat b\cdot\sigma(\mathbf 1-\hat z\hat z)\cdot\hat n=\sigma(\hat b\cdot\hat n-b_zn_z)=-\sigma b_zn_z ,$$

because a slip direction lies in its plane and $\hat b\cdot\hat n=0$. For any in-plane Burgers vector $b_z=0$, and the shear vanishes on basal, prismatic and pyramidal planes alike.

A Burgers vector purely along $c$ feels no shear either, since every plane that contains it has $n_z=0$. Dislocations whose Burgers vector has both an in-plane and a $c$ component do feel the stress on inclined planes. For $\mathbf b$ with components $a$ in the plane and $c$ along the axis, on the plane that also contains the in-plane direction normal to $\mathbf b$,

$$\frac{|\tau|}{\sigma}=\frac{ac}{a^2+c^2}=\frac{1.63}{1+1.63^2}\approx0.45 .$$

The frozen cell ratio is therefore a kinetic assumption. It fails if such dislocations move during cooling. The resolved shear governs glide only: an edge dislocation with an in-plane Burgers vector of length $b$ still feels a climb force $\sigma b$ per length, so the assumption also fails if diffusion lets it climb. The argument from equal biaxial stress applies only to a continuous flat film. At the edge of an island the stress is not equal biaxial, so nothing here forbids relaxation early in growth.

## A mismatch of the opposite sign

GaN is commonly grown on silicon with an AlN buffer between them. A relaxed AlN layer has a smaller spacing than GaN, and the mismatch seen by the GaN is then compressive, roughly $f=-2.5\%$ at growth. The silicon wafer still controls the contraction, so $\delta$ is unchanged. If tension measured mismatch, this film could not be in tension.

Let a fraction $r$ of the mismatch survive growth, and suppose that nothing else strains the film during growth, so that $\varepsilon_g=rf$. With wafer, temperatures and mismatch held fixed, the final stress is

| retained fraction $r$ | room-temperature stress |
|---|---|
| 0 | +0.79 GPa |
| 3% | +0.43 GPa |
| 10% | −0.41 GPa |

The stress is zero when $(1+rf)e^{\delta}=1$, that is

$$r=\frac{e^{-\delta}-1}{f}\approx\frac{-0.00165}{-0.025}\approx6.6\% .$$

One compressive mismatch can thus end in tension, in no stress or in compression.

The inverse problem has no unique answer either. Solving the strain law for the mismatch gives

$$rf=\left(1+\frac{\sigma}{M}\right)e^{-\delta}-1 .$$

A measured stress fixes the product $rf$, and even that requires $\delta$ to be known. A final tension of 0.40 GPa follows from $f=-2.5\%$ with 3.3% retained, and equally from $f=-5.0\%$ with 1.65% retained.

What separates growth strain from thermal strain is a measurement at the growth temperature, before cooling. It gives $\varepsilon_g$, whether that comes from mismatch or from joining islands, and the change on cooling gives $\delta$. Wafer curvature can serve, provided the bow caused by a temperature difference through the heated wafer is subtracted. With the silicon expansion at 1300 K, a difference of 1 K across 1 mm already bends the wafer by about 4.4 km$^{-1}$. A film force per width $F=\sigma h_f$ acts at the face of a wafer of thickness $h_s$ and biaxial modulus $M_s$, with moment $Fh_s/2$ about its middle. Bending to curvature $\kappa$ resists with moment $M_s\kappa h_s^3/12$. Equating them gives

$$\kappa=\frac{6\sigma h_f}{M_sh_s^2}.$$

For 500 nm of relaxed GaN on 1 mm of silicon with $M_s=230$ GPa, this is about 10 km$^{-1}$ at room temperature. The formula contains the total stress and does not tell where it came from.

## Cracking responds to the total

A crack does not distinguish thermal tension from mismatch tension. Consider first a slit of length $2a$ in a large isotropic body under tension $\sigma$, with plane-strain modulus $\bar E$. Try the opening

$$w(x)=\frac{4\sigma}{\bar E}\sqrt{a^2-x^2}.$$

It is equivalent to opening dislocations of density $-w'(t)$, and one of strength $b$ at $t$ produces the normal stress $\bar E b/[4\pi(x-t)]$. The total on the slit is

$$-\frac{\sigma}{\pi}\,\mathrm{PV}\!\!\int_{-a}^{a}\frac{t}{\sqrt{a^2-t^2}}\frac{dt}{t-x}.$$

Write $t=(t-x)+x$ in the numerator. The first part integrates to $\pi$. With $t=a\cos\vartheta$ and $x=a\cos\varphi$, the second is proportional to the principal value of $\int_0^\pi d\vartheta/(\cos\vartheta-\cos\varphi)$. Its antiderivative,

$$\frac{1}{\sin\varphi}\ln\left|\frac{\sin\frac{\varphi+\vartheta}{2}}{\sin\frac{\varphi-\vartheta}{2}}\right|,$$

vanishes at both ends, and the contributions on the two sides of $\vartheta=\varphi$ cancel. The slit stress is $-\sigma$, which cancels the applied tension and leaves free faces.

As the faces open, their traction falls linearly from $\sigma$ to zero, so the energy released per unit length of the slit, measured normal to its cross-section, is

$$\frac{\sigma}{2}\int_{-a}^{a}w\,dx=\frac{\sigma}{2}\,\frac{4\sigma}{\bar E}\,\frac{\pi a^2}{2}=\frac{\pi\sigma^2a^2}{\bar E}.$$

Half the slit, with $a=h$, represents a crack through the film. When it runs sideways by unit length it creates a crack area $h$, and the release per area is

$$G=\frac{1}{h}\,\frac{\pi\sigma^2h^2}{2\bar E}=\frac{\pi\sigma^2h}{2\bar E}.$$

Setting $G$ equal to the cost $2\gamma$ of two new faces gives

$$h_c=\frac{4\gamma\bar E}{\pi\sigma^2}.$$

For the film, strain along one in-plane axis with a free top surface gives $\bar E=C_{11}-C_{13}^2/C_{33}\approx362$ GPa. With $\gamma=2$ J/m² and $\sigma=0.794$ GPa, $h_c\approx1.5$ µm.

The midplane of the full slit cannot move along its normal, whereas the real film surface can. Removing a constraint can only increase the energy released. A numerical solution of the dislocation equation with a free surface raises $G$ by a factor 1.26 and lowers $h_c$ to about 1.2 µm. The 500 nm film lies below this limit. Both values assume a suitable starting flaw, uniform stress, isotropic elasticity around the crack and a substrate as stiff as the film. Silicon is softer than GaN and holds the crack faces less firmly, which raises $G$ and lowers the limit further. The anisotropy of GaN acts in the same direction: with a shear constant $C_{44}\approx100$ GPa, the effective modulus for the crack is about 322 GPa instead of 362 GPa, which lowers the limit by a little under a tenth in a homogeneous body. With the silicon substrate and the anisotropy both included, the limit at 0.794 GPa falls to about 0.8 µm. A 500 nm film then reaches the limit near 1.0 GPa, which lies within the uncertainty of the expansion data discussed below.

## The model beside real wafers

A growth temperature near 1300 K is typical of metal-organic vapour deposition of GaN, and the elastic and expansion values are in the usual range. The 500 nm film is thin compared with device stacks of several micrometres. By the estimate above, such stacks could not carry 0.79 GPa safely, which is why compression retained from growth is useful. Real stacks need not satisfy $\varepsilon_g=0$: in the AlN example, 3% retention alone lowers the tension from 0.79 to 0.43 GPa. Real growth strain can also vary through the thickness, and then $\varepsilon_g$ here stands for an average. That average serves for the wafer curvature but not for cracking: at equal average stress, tension concentrated near the surface releases more energy than tension concentrated near the interface.

The expansion data matter next. Raising the GaN coefficient by 10% adds 0.27 GPa, about a third of the stress, because $\delta$ is a small difference of larger numbers. Using the room-temperature values of this model as constant coefficients lowers the result by 0.10 GPa, a shift that depends on the expansion data chosen, and growth 50 K hotter adds 0.04 GPa. The elastic deformation of the wafer is minor: its strain at the interface is $-F/(M_sh_s)$ from compression and three times as much from bending, so the film loses a fraction $4M_fh_f/(M_sh_s)\approx0.4\%$ of its stress, where $M_f$ is the film modulus $M$. The thermal stress is thus known only to within about a third, roughly 0.5 to 1.1 GPa for a 10% uncertainty in the GaN coefficient, which is enough to separate it from a coherent stress about a hundred times larger. The numerical output lists the inputs and results.

## Numbers as computed

```
Growth, room temperature: 1300, 300 K
Spacing GaN, Si(111): 0.319, 0.384 nm
Film, wafer thickness: 500 nm, 1.0 mm
GaN C11 C12 C13 C33: 390 145 105 400 GPa
GaN expansion A, theta: 6.2e-6 /K, 700 K
Si expansion A, theta: 4.5e-6 /K, 800 K
GaN alpha at room, growth: 4.01, 6.05 e-6 /K
GaN integrated expansion: 0.5618 %
Si alpha at room, growth: 2.57, 4.36 e-6 /K
Si integrated expansion: 0.3965 %
Thermal difference delta: 0.1653 %
GaN biaxial modulus M: 479.9 GPa
GaN plane-strain modulus: 362.4 GPa
Si biaxial modulus: 230 GPa
Si mismatch at room, growth: 20.38, 20.18 %
Fictitious coherent linear stress: 97.8 GPa
Relaxed film, room strain: 0.1654 %
Relaxed film, room stress: 0.794 GPa
delta / Si growth mismatch: 0.82 %
Surface energy, each surface: 2.0 J/m^2
Coherence bound on Si: 0.20 nm
Coherence bound on AlN: 13.3 nm
Largest shear/stress, in-plane b: 0.0
Shear/stress, c+a slip (c/a=1.63): 0.446
AlN buffer mismatch at growth: -2.5 %
AlN, retained 0 %: room stress +0.794 GPa
AlN, retained 3 %: room stress +0.433 GPa
AlN, retained 10 %: room stress -0.408 GPa
AlN, retained fraction for zero stress: 6.61 %
Common target stress: 0.397 GPa
Retained at mismatch -2.5 %: 3.30 %
Retained at mismatch -5.0 %: 1.65 %
Crack thickness, half-slit: 1464 nm
Free-surface energy factor: 1.258
Crack thickness, free surface: 1164 nm
Wafer curvature: 10.36 1/km
Film stress lost to wafer: 0.42 %
Wafer stress at interface: -1.58 MPa
Stress change, GaN alpha +10 %: +0.270 GPa
Stress change, growth +50 K: +0.041 GPa
Stress change, constant room alphas: -0.099 GPa
```
